# Short-Range Self-Trapping: A Barrier in Three Dimensions, None in One

Suppose a calculation of a hole in an oxide starts from the perfect lattice and lets the atoms relax. If the hole stays spread out, one must decide whether to conclude that it does not self-trap, or to start again from a distorted lattice. With short-range coupling in three dimensions the first conclusion is unsafe: a trapped state may lie far below the spread-out one, behind a barrier that relaxation cannot cross. On a long chain no such barrier protects the free state.

## Model and statement

One carrier moves on a simple cubic lattice in \(d\) dimensions, with spacing \(a\) and nearest-neighbour transfer energy \(J>0\). Its amplitudes \(\psi_n\) satisfy \(\sum_n\psi_n^2=1\). Site \(n\) has a classical deformation \(u_n\) with stiffness \(k\), which lowers the carrier's energy there by \(Au_n\). Measured from the band edge of the undeformed lattice, the energy is

\[
E[\psi,u]=JK+\tfrac12 k\sum_n u_n^2-A\sum_n u_n\psi_n^2,\qquad
K=\sum_{\text{bonds}}(\psi_n-\psi_m)^2 .
\]

The lattice has no kinetic energy here (adiabatic limit). There is no disorder, temperature or long-range force. Real \(\psi\ge0\) suffices: replacing a complex \(\psi\) by \(|\psi|\) keeps the densities and cannot raise \(K\), because \(\big||\alpha|-|\beta|\big|\le|\alpha-\beta|\).

Completing the square in each \(u_n\) gives

\[
E[\psi,u]=JK-BP+\tfrac12k\sum_n\Big(u_n-\frac{A\psi_n^2}{k}\Big)^2,\qquad
P=\sum_n\psi_n^4,\quad B=\frac{A^2}{2k}.
\]

Hence \(E[\psi,u]\ge E[\psi]\equiv JK-BP\), with equality for the relaxed lattice. A lower bound on the climb in \(E[\psi]\) therefore holds for every joint motion of carrier and lattice. \(B\) is the energy gained by relaxation around a carrier held on one site.

The free state is the limit \(K\to0\) on an infinite lattice. A trapped state is one with \(E<0\). It is localized, since \(E<0\) requires \(BP>|E|\), while \(P\le\max_n\psi_n^2\); so some site has density above \(|E|/B\).

**Theorem.** (a) For \(d=3\), every continuous path from the free state to a trapped state passes through an energy of at least \(4J^3/B^2\). (b) For \(d=1\) and any \(B>0\), there is a path from the free state to a trapped state along which the energy only falls.

Part (a) does not say that a trapped state exists. That needs \(B/J\) large enough.

## What length scaling shows

For packets many sites wide, write \(\psi_n^2=a^d\phi(\mathbf r_n)^2\) with \(\int\phi^2=1\). Differences become derivatives and sums become integrals:

\[
E=Ja^2\int|\nabla\phi|^2\,d^dr-Ba^d\int\phi^4\,d^dr .
\]

Now stretch the packet at fixed norm, \(\phi_L(\mathbf r)=L^{-d/2}\phi(\mathbf r/L)\), with \(L\) a pure number. The gradient squared gains \(L^{-d-2}\) and the volume element \(L^d\), so the first term scales as \(L^{-2}\). In the second, \(\phi^4\) gains \(L^{-2d}\) and the volume \(L^d\). This is the Emin–Holstein form

\[
E(L)=\frac{T}{L^2}-\frac{V}{L^d},
\]

where \(T\) and \(V\) are the two positive terms at \(L=1\).

For \(d=3\), the condition \(-2T/L^3+3V/L^4=0\) gives \(L=3V/2T\), and

\[
E_{\max}=T\frac{4T^2}{9V^2}-V\frac{8T^3}{27V^3}=\frac{4T^3}{27V^2}.
\]

A wide packet pays more in confinement than it gains in relaxation. Only inside the maximum does the gain win, and the lattice spacing then ends the collapse.

For \(d=1\), \(-2T/L^3+V/L^2=0\) gives \(L=2T/V\), with energy \(V^2/4T-V^2/2T=-V^2/4T\). For larger \(L\) the slope \((VL-2T)/L^3\) is positive, so shrinking from \(L=\infty\) lowers the energy all the way to this minimum. For \(d=2\) both terms scale alike, \(E=(T-V)/L^2\), and stretching alone gives no finite maximum.

In three dimensions this argument is incomplete. It finds a maximum on one path, and another path might avoid it. The next two lemmas exclude that.

## Two inequalities

**Lemma 1.** On an infinite chain, for any square-summable \(f_i\),

\[
\max_i f_i^2\le \Big(\sum_i(f_{i+1}-f_i)^2\Big)^{1/2}\Big(\sum_i f_i^2\Big)^{1/2}.
\]

*Proof.* \(f_i^2\) rises from zero to its maximum and falls back to zero, so its total variation is at least twice the maximum:

\[
\max_i f_i^2\le\tfrac12\sum_i|f_{i+1}-f_i|\,|f_{i+1}+f_i| .
\]

Apply the Cauchy–Schwarz inequality. Since \((f_{i+1}+f_i)^2\le2f_{i+1}^2+2f_i^2\), the factor with the sums is at most \(2(\sum f_i^2)^{1/2}\), and the 2 cancels the \(\tfrac12\). ∎

**Lemma 2.** For normalized \(\psi\) on the cubic lattice, let \(g_x^2,g_y^2,g_z^2\) be the parts of \(K\) from bonds along each axis. Then

\[
P\le g_xg_yg_z\le (K/3)^{3/2}.
\]

*Proof.* Fix a layer \(z\), with weight \(m(z)=\sum_{xy}\psi^2\) and in-layer parts \(g_x(z)^2,g_y(z)^2\). At each site \(\psi^2\) is at most its maximum along the row and at most its maximum along the column. Hence

\[
\sum_{xy}\psi^4\le\Big(\sum_y\max_x\psi^2\Big)\Big(\sum_x\max_y\psi^2\Big).
\]

Use Lemma 1 on each row, then Cauchy–Schwarz over the rows: the first bracket is at most \(g_x(z)\,m(z)^{1/2}\). Likewise the second is at most \(g_y(z)\,m(z)^{1/2}\). The layer contributes at most \(m(z)g_x(z)g_y(z)\).

Lemma 1 along \(z\), summed over all \((x,y)\) in the same way, gives \(m(z)\le\sum_{xy}\max_z\psi^2\le g_z\) because the norm is one. Finally \(\sum_zg_x(z)g_y(z)\le g_xg_y\). Multiplying gives the first inequality. The second states that the geometric mean of \(g_x^2,g_y^2,g_z^2\) does not exceed their arithmetic mean \(K/3\). ∎

## Proof of the theorem

**Part (a).** Lemma 2 gives

\[
E[\psi]\ge F(K)=JK-\frac{B}{3\sqrt3}K^{3/2}.
\]

From \(F'(K)=J-B\sqrt K/(2\sqrt3)=0\) follows \(K_*=12J^2/B^2\). With \(K_*^{3/2}=24\sqrt3\,J^3/B^3\),

\[
F(K_*)=\frac{12J^3}{B^2}-\frac{8J^3}{B^2}=\frac{4J^3}{B^2}.
\]

\(F\) is negative only for \(K>27J^2/B^2\), so a trapped state has \(K\) above this value, which exceeds \(K_*\). On a continuous path \(K\) varies continuously from 0 and must pass \(K_*\), where the energy is at least \(4J^3/B^2\). ∎

With unequal transfers \(J_x,J_y,J_z\), put \(h_i=\sqrt{J_i}\,g_i\). Then \(P\le h_xh_yh_z/\sqrt{J_xJ_yJ_z}\), and the same steps replace \(J^3\) by \(J_xJ_yJ_z\).

**Part (b).** Take \(\psi_n=c\,q^{|n|}\) with \(0<q<1\). Geometric sums give \(c^2=(1-q^2)/(1+q^2)\) and

\[
K=\frac{2c^2(1-q)^2}{1-q^2}=\frac{2(1-q)^2}{1+q^2},\qquad
P=c^4\,\frac{1+q^4}{1-q^4}=\frac{(1-q^2)(1+q^4)}{(1+q^2)^3}.
\]

Put \(\delta=1-q\). For small \(\delta\), \(K=\delta^2+\dots\) and \(P=(2\delta)(2)/8+\dots=\delta/2+\dots\), so

\[
E=-\tfrac12B\delta+O(\delta^2).
\]

This function is smooth, and its slope at \(\delta=0\) is negative. The energy therefore falls from zero as soon as \(\delta\) grows, and stays falling over a finite interval. Its end is a trapped state. ∎

Steepest descent can continue from there; it never raises the energy, so the carrier stays localized.

For weak coupling the packet can be followed further with \(\phi=\sqrt{\kappa/2}\,\mathrm{sech}\,\kappa x\). The integrals \(\int\mathrm{sech}^2s\tanh^2s\,ds=\tfrac23\) and \(\int\mathrm{sech}^4s\,ds=\tfrac43\) give

\[
E=\tfrac13Ja^2\kappa^2-\tfrac13Ba\kappa,
\]

which falls from \(\kappa=0\) to \(\kappa a=B/2J\), where \(E=-B^2/12J\). The packet is wide if \(B\ll J\). At \(B/J=0.1998\) the lattice solution has \(E/J=-0.003331\), against \(-0.003327\) from this formula.

## The same contrast in a finite cell

A periodic cell of \(N\) sites always admits the uniform state, with \(E=-B/N\). Mix in one standing wave:

\[
\psi=\frac{\cos\theta+\sqrt2\sin\theta\cos(\mathbf k\cdot\mathbf r)}{\sqrt N}.
\]

The norm is unchanged and \(K=\varepsilon_k\sin^2\theta\), with \(\varepsilon_k=\sum_i(2-2\cos k_ia)\). The average of \(\psi^4\) involves \(\cos^4\theta\approx1-2\theta^2\) and the cross term \(6\cdot2\theta^2\cdot\tfrac12=6\theta^2\). To second order,

\[
E=-\frac BN+\theta^2\Big(J\varepsilon_k-\frac{4B}{N}\Big).
\]

The longest wave in a large cell of edge \(n\) sites has \(\varepsilon_k\approx(2\pi/n)^2\). On a chain \(N=n\), and the uniform state is unstable once \(n>\pi^2J/B\) in this estimate. In a cube \(N=n^3\), and instability would need \(n<B/(\pi^2J)\). Enlarging the cell thus destabilizes the uniform state on a chain and stabilizes it in a cube. A relaxation started from the exactly uniform state cannot show this difference: by symmetry no force drives it towards localization, so it stays uniform even where that state is unstable. To test local stability by relaxation, the start needs a small distortion that breaks this symmetry. In a large cube, even a carrier that spreads out again after such a distortion says nothing about a distant trapped state.

## How high is the barrier?

The bound \(4J^3/B^2\) is not an estimate of the barrier. Upper bounds come from explicit paths.

In the continuum, stretching a shape costs \(4T^3/27V^2\), so a good shape has a large \(V/T^{3/2}\). Making this ratio stationary and rescaling length and amplitude gives \(\nabla^2Q-Q+Q^3=0\). Let \(N_0=\int Q^2\), \(G=\int|\nabla Q|^2\) and \(R=\int Q^4\). Multiplying by \(Q\) and integrating gives \(G+N_0=R\). The equation also makes \(\tfrac12G+\tfrac12N_0-\tfrac14R\) stationary under stretching, where \(G\) scales as \(L\) and the others as \(L^3\); thus \(\tfrac12G+\tfrac32N_0-\tfrac34R=0\). Together, \(R=4N_0\) and \(G=3N_0\). For the normalized shape, \(T=3Ja^2\) and \(V=4Ba^3/N_0\) in the length unit of \(Q\), so

\[
\frac{4T^3}{27V^2}=\frac{4\cdot27J^3a^6N_0^2}{27\cdot16B^2a^6}=\frac{N_0^2}{4}\frac{J^3}{B^2}.
\]

The nodeless solution has \(N_0=18.90\), which gives \(89.3\,J^3/B^2\). This holds when the packet at the maximum spans many sites.

A second path pulls a single site. Let its well depth be \(v=Au\). The elastic cost is \(\tfrac12ku^2=v^2/4B\), since \(k/A^2=1/2B\). A carrier level at depth \(\lambda\) below the band edge obeys \(\psi_n=v\,G_{n0}(\lambda)\psi_0\), hence

\[
\frac1v=G_{00}(\lambda)=\int\frac{d^dk}{(2\pi)^d}\frac{1}{\lambda+J\varepsilon_k},
\]

with \(\mathbf k\) in units of \(1/a\) over one Brillouin zone. Near \(k=0\) and \(\lambda=0\) the integrand behaves as \(k^{d-1}/k^2\). In three dimensions the integral stays finite, and a well shallower than \(v_c=1/G_{00}(0)\) binds nothing: elastic energy must be spent before the carrier contributes. In one dimension it diverges, and the shallowest well binds.

## A hole with SiO2-like parameters

Take \(a=0.28\) nm, a valence band of width \(12J=3\) eV, and \(B=2\) eV. These are rough, round values; \(B\) in particular is chosen. They give \(J=0.25\) eV and \(B/J=8\).

The rigorous bound is \(4(0.25)/8^2=0.016\) eV. The one-site well must reach \(v_c=0.989\) eV before it binds, at an elastic cost of \(0.989^2/8=0.122\) eV, and the path peaks slightly later, at 0.130 eV. The least barrier therefore lies between 0.016 and 0.130 eV.

A stationary state of the lattice equations lies at 0.117 eV. Descent from a sharpened copy ended in the trapped state at \(-0.596\) eV; descent from a flattened copy spread out. The energy was also minimized at the same central density from three irregular starts. Among the results in which the central site remained the densest, the lowest energy was 0.117 eV. This supports the state as the lowest pass but does not prove it. The continuum formula gives 0.349 eV, three times too much: at the pass a quarter of the density already sits on one site, so the packet is not wide.

With the same \(J\) and \(B\), a ring of 400 sites was started almost uniform, at \(-0.005\) eV. Descent took it to \(-1.53\) eV, with 99% of the density on one site.

The one-site path also shows what a flaw in the oxide does. If one site already lies lower by \(D<v_c\), the lattice need supply only \(v_c-D\), and binding starts at elastic cost \((v_c-D)^2/4B\). For \(D=0.3\) eV this is \(0.689^2/8=0.059\) eV, half the value for a perfect site. The peak of the path drops likewise, from 0.130 to 0.063 eV, and the corresponding stationary state from 0.117 to 0.055 eV. In this model a site too shallow to bind a hole by itself can still make self-trapping easier.

## Where the theorem stops: polar coupling

SiO2 is polar, and its ions also respond to the carrier's distant field. For a static response this adds

\[
-\frac{e^2}{8\pi\varepsilon_0}\Big(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\Big)\iint\frac{\phi^2(\mathbf r)\phi^2(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',
\]

which scales as \(-V_L/L\). With \(x=1/L\),

\[
E=x\,(Tx-Vx^2-V_L),\qquad \frac{dE}{dx}=2Tx-3Vx^2-V_L .
\]

The bracket is positive somewhere only if its discriminant is, \(T^2>4VV_L\). The slope is positive somewhere only if \(T^2>3VV_L\). Strong polar coupling thus first pushes the maximum below the band edge and then removes it from the stretching path.

With rough dielectric constants \(\varepsilon_\infty=2.1\) and \(\varepsilon_s=3.9\), and with the self-energy of charge on one site taken as that of a uniform sphere with the volume of one cell, the polar energy of the pass state is 0.31 eV, so that state moves from \(+0.12\) to \(-0.20\) eV. Along a sampled path of Gaussian packets on the lattice, the short-range energy peaks at \(+0.207\) eV. With the polar part every sampled energy is negative; the highest, \(-0.077\) eV, belongs to the widest packet sampled and is not the top of a barrier. For still wider packets the polar gain, falling as \(1/L\), continues to outweigh the confinement cost, falling as \(1/L^2\). A path from the free state with no climb above the band edge therefore exists, and 47% of the polar coupling would already suffice on this path. This holds for a static response measured from the bare band edge, and the static picture is poor for wide packets here. A band mass of 1.94 electron masses and a phonon energy of 0.13 eV give a Fröhlich constant \(\alpha\approx3\). The weak-coupling shift \(-\alpha\hbar\omega\approx-0.4\) eV of the mobile carrier then lies below the best static large polaron, about \(-0.14\) eV. Lying below the bare band edge therefore does not mean lying below the mobile polaron.

The Gaussian path still contains a climb of 0.068 eV, but it comes after trapping. As the packet shrinks, the energy falls steadily to about \(-1.67\) eV, and it rises only when the packet is squeezed beyond its best trapped shape onto a single site. The short-range model shows the same final rise: a one-site state has \(6J-B=-0.50\) eV, above the relaxed \(-0.596\) eV. With these parameters, then, no separate barrier between a broad polaron and a compact one remains on this path. The depth of the trapped state depends strongly on the polar self-energy assigned to a single site, where bulk dielectric constants are doubtful and \(B\) may already include part of the same response. The absence of a barrier on this path hardly depends on it. A quarter of that one-site term already keeps the descent steady, and leaving it out entirely brings back a barrier of only about 0.0005 eV, with its top at \(-0.15\) eV.

Thus 0.117 eV is a numerical estimate of the barrier in the short-range model, not a predicted activation energy for holes in SiO2. Other omissions also matter. The carrier level at the pass is only 0.022 eV deep, below both a rough phonon energy of 0.13 eV and the thermal energy of 0.026 eV at 300 K, so the carrier cannot be assumed to follow the lattice adiabatically there. Lattice tunnelling is also left out. The crossover of 240 K in the output simply sets the barrier frequency equal to that phonon's; it does not use the curvature of this barrier, so it is not an estimate of where tunnelling sets in. The pass state has an rms radius of 0.73 nm, which is \(0.73/\sqrt3=0.42\) nm along any one axis. Over that smaller distance a field of 5 MV/cm changes the energy by 0.21 eV, still more than the barrier, so the field-free value cannot be used in an oxide under such a field. Halving \(J\) along one axis, with \(B\) fixed, lowers the one-site path's peak from 0.130 to 0.084 eV.

For the calculation at the start, the practical rule where short-range coupling dominates is this: in three dimensions, seed the relaxation with a compact distortion and compare the final energies. The comparison is only as good as the electronic method. Semilocal density functionals tend to favour spread-out holes through their self-interaction error, and can miss a trapped state even from a seeded start. In a polar oxide the same seed is prudent, but the barrier must be computed with the long-range response included. The numerical output follows.

## Computed results

```
GENERAL RESULTS
Norm N0 of best 3D continuum shape: 18.896
N0 extrapolated from lattice: 18.97
Gradient/norm and quartic/norm: 3.0002, 4.0002
Continuum barrier / (J^3/B^2): 89.27
Largest P/(Dx Dy Dz) in trials: 0.4047
1D weak coupling B/J: 0.1998
1D energy/J, lattice: -0.003331
1D energy/J, -B^2/(12 J^2): -0.003327
EXAMPLE INPUTS (rough, hole in SiO2)
Site spacing: 0.28 nm
Transfer J: 0.25 eV; band width 12J: 3.00 eV
Short-range relaxation energy B: 2.00 eV
Ratio B/J: 8.00
Band mass: 1.94 electron masses
SHORT-RANGE MODEL, 3D
Rigorous lower bound 4J^3/B^2: 0.0156 eV
Lattice barrier: 0.1174 eV
Lattice barrier: 1363 K
Minimum at same central density: 0.1174 eV
Continuum formula for barrier: 0.3487 eV
One-site deformation path top: 0.1298 eV
Two-site deformation path top: 0.1617 eV
Critical one-site well depth: 0.9892 eV
Carrier level depth at pass: 0.0217 eV
K at pass and trapped: 1.0265, 5.2069
Central density, pass and trapped: 0.2485, 0.9741
Rms radius at pass: 0.7310 nm
Trapped energy: -0.5963 eV
Energy after spreading: -0.00006 eV
SAME J AND B ON A CHAIN, 1D
Ring length: 400 sites
Nearly uniform start energy: -0.00500 eV
Energy after relaxation: -1.5313 eV
Central density after relaxation: 0.9921
NEGLECTED EFFECTS
Dielectric constants: 2.1, 3.9
Polar energy at the pass: 0.3125 eV
Gaussian path top, no polar part: 0.2067 eV
Gaussian path top, with polar part: -0.0767 eV
Climb on that path with polar part: 0.0679 eV
Path end, with polar part: -1.5989 eV
Polar share that cancels path top: 0.472
Thermal energy at 300 K: 0.0259 eV
Phonon energy (rough): 0.13 eV
Tunnelling crossover (rough): 240 K
Field: 5.0 MV/cm
Field energy over rms radius: 0.3655 eV
One-site path top, J halved on one axis: 0.0840 eV
```
